\section*{Limits and scaling of an embedded-atom surface energy: Al(111)}

\textbf{Student.} An embedding function $F$ and a pair potential $\phi$ can trade a linear term without changing any energy. How can they determine a surface energy?

\textbf{Lecturer.} Through combinations that the trade leaves alone. Take
\begin{equation}
E=\sum_i F(\rho_i)+\frac12\sum_{i\ne j}\phi(r_{ij}),\qquad
\rho_i=\sum_{j\ne i}f(r_{ij}),
\end{equation}
with $f$ and $\phi$ reaching nearest neighbours only. A bulk atom has $Z$ of them at distance $r$. Below, $f$, $f'$ and $\phi$ without arguments are taken at $r$, and derivatives of $F$ at $\rho_0=Zf$. Keep all remaining distances fixed. To second order, losing $n$ neighbours costs an atom
\begin{equation}
\Delta E(n)=-\frac n2\phi_{\rm eff}+\frac{n^2}{2}g,\qquad
\phi_{\rm eff}=\phi+2F'f,\quad g=F''f^2 .
\end{equation}
The trade is $F\to F+c\rho$, $\phi\to\phi-2cf$. It raises $F'$ by $c$, so $\phi_{\rm eff}$ and $g$ are unchanged.

\textbf{Student.} That leaves two unknown energies.

\textbf{Lecturer.} A vacancy removes one. Let $E_v$ be the unrelaxed vacancy formation energy, with the removed atom returned to the bulk. Each of $Z$ atoms loses one neighbour, so $E_v=Z\,\Delta E(1)$. Eliminating $\phi_{\rm eff}$ and summing over the layers $l$ of one face, with area $A$ per surface atom, gives
\begin{equation}
\gamma A=\sum_l\left[\frac{n_l}{Z}E_v+\frac g2\,n_l(n_l-1)\right].
\end{equation}
An fcc atom has six neighbours in its (111) plane, three above and three below. Hence $Z=12$, the outermost layer has $n=3$, and deeper layers have $n=0$:
\begin{equation}
\gamma A=\frac{E_v}{4}+3g,\qquad A=\frac{\sqrt3}{2}r^2 .
\end{equation}

\textbf{Student.} And $g$? You cannot weigh an embedding function.

\textbf{Lecturer.} Strain the stress-free crystal homogeneously. To second order, the energy per atom is a constant plus
\begin{equation}
\frac12\sum_j\bigl[\phi(r_j)+2F'f(r_j)\bigr]+\frac12F''(\delta\rho)^2 .
\end{equation}
The last term is quadratic in strain and carries no initial stress, so the pair part is stress-free by itself. Every atom is an inversion centre, so the Cauchy relation makes the pair part contribute equally to $C_{12}$ and $C_{44}$. Cubic symmetry gives $\delta\rho=(Zrf'/3)\,{\rm tr}\,\varepsilon$, which a shear leaves at zero to first order. With atomic volume $\Omega$,
\begin{equation}
\Delta C\equiv C_{12}-C_{44}=\frac{F''}{\Omega}\left(\frac{Zrf'}{3}\right)^2 .
\end{equation}
Define the decay exponent $\beta=-rf'/f>0$. Then
\begin{equation}
g=\frac{9\,\Omega\,\Delta C}{Z^2\beta^2}.
\end{equation}

\textbf{Student.} So the elastic constants do not fix $g$ until I supply $\beta$.

\textbf{Lecturer.} Correct. The unit of $f$ has cancelled, but its decay has not.

\subsection*{Dimensional analysis}

\textbf{Student.} How many independent knobs remain for (111)?

\textbf{Lecturer.} The quantities $\gamma$, $E_v$, $\Delta C$ and $r$ involve two dimensions, energy and length. They form two groups, $\gamma r^2/E_v$ and $\Delta C\,r^3/E_v$, and $\beta$ is a third. The formula merges the last two. With $\Omega=r^3/\sqrt2$,
\begin{equation}
\gamma A=\frac{E_v}{4}(1+q),\qquad
q=\frac{12g}{E_v}=\frac{3\,\Omega\,\Delta C}{4\beta^2E_v}.
\end{equation}
Here $q$ is the curvature term divided by the bond term.

\subsection*{Regimes and crossovers}

\textbf{Student.} Then every limit is a limit of $q$?

\textbf{Lecturer.} For these four parameters, yes. Take $\Delta C>0$. At small $q$, bonds dominate: $\gamma A\simeq E_v/4$, with relative correction $q$. At large $q$, curvature dominates: $\gamma A\simeq3g$, with relative correction $1/q$. The scaling changes from $\gamma\propto E_vr^{-2}$ to $\gamma\propto\Delta C\,r\,\beta^{-2}$. The crossover is $q=1$. Varying one parameter at a time,
\begin{equation}
q=\frac{E_v^*}{E_v}=\frac{\Delta C}{\Delta C^*}
=\left(\frac{\beta^*}{\beta}\right)^2=\left(\frac r{r^*}\right)^3 ,
\end{equation}
where a star marks the crossover value.

\textbf{Student.} Stretching $r$ dilutes the bonds. Shouldn't $\gamma$ keep falling?

\textbf{Lecturer.} Not with $E_v$, $\Delta C$ and $\beta$ held fixed. Then $\gamma\propto(r^*/r)^2+r/r^*$, whose minimum lies at $r=2^{1/3}r^*$. Beyond it, the growth of $\Omega$ outweighs that of $A$.

\textbf{Student.} What if $\Delta C$ is zero or negative?

\textbf{Lecturer.} At zero, $g=0$ and bond counting remains. A negative value lowers $\gamma$, and the second-order result vanishes at $q=-1$.

\textbf{Student.} You have not varied $n$ or $Z$.

\textbf{Lecturer.} For one layer, the curvature-to-bond ratio is
\begin{equation}
\frac{Zg(n-1)}{2E_v}=\frac{9\,\Omega\,\Delta C}{2\beta^2E_v}\left(\frac nZ-\frac1Z\right).
\end{equation}
It vanishes at $n=1$ and reaches one at $n^*=1+2E_v/(Zg)$. For large $n$ at fixed $Z$ and $g$, the cost tends formally to $gn^2/2$, with relative correction $[2E_v/(Zg)-1]/n$. If instead $Z$ grows at fixed $n/Z=1/4$, $\Omega$, $\Delta C$, $\beta$ and $E_v$, the ratio rises to $3q/2$, with $q$ as defined above. The relative correction to that limit is $-4/Z$. At the small end, $Z=4$ and $n=1$, so the ratio is zero.

\subsection*{Numbers for Al(111)}

\textbf{Student.} Now commit yourself.

\textbf{Lecturer.} Blaschke's compiled room-temperature values for Al are $C_{12}=$ 60.41 GPa and $C_{44}=$ 28.34 GPa, so $\Delta C=$ 32.07 GPa. I use them as inputs to a static model. Its other parameters are assumed: $r=$ 0.29 nm, $E_v=$ 0.7 eV and $\beta=$ 5. They give $g=$ 8.63 meV, $q=$ 0.148 and
\begin{equation}
\gamma=\frac{E_v/4+3g}{A}=\text{0.442 J\,m}^{-2}.
\end{equation}
Bond counting alone gives 0.385 J\,m$^{-2}$. The model lies on the bond side of every crossover:

\begin{center}
\begin{tabular}{lll}
\hline
Parameter & Bond side & Crossover \\
\hline
$E_v$ & large & 0.104 eV \\
$\Delta C$ & small & 217 GPa \\
$\beta$ & large & 1.92 \\
$r$ & small & 0.548 nm \\
\hline
\end{tabular}
\end{center}

For the number of lost neighbours, $n^*=$ 14.5. This exceeds $Z=12$, so no atom can reach it. Nor does growing $Z$ at fixed $n/Z$ produce a crossover, since $3q/2=$ 0.222 is below one.

\textbf{Student.} Your $\beta$ was assumed. How much does that matter?

\textbf{Lecturer.} At fixed $E_v$, $\Delta C$ and $r$,
\begin{equation}
\frac{\partial\ln\gamma}{\partial\ln\beta}=-\frac{2q}{1+q}=\text{-0.258}.
\end{equation}

\textbf{Student.} Losing three of twelve neighbours is hardly infinitesimal. Why stop at second order?

\textbf{Lecturer.} Test it. With $E_v$ again eliminated, the third-order term adds
\begin{equation}
-\frac{F'''f^3}{6}\,n(n^2-1)
\end{equation}
to the cost per atom. For the model choice $F=-D\sqrt{\rho/\rho_0}$ with $D>0$, we have $g=D/(4Z^2)$ and $F'''f^3=-3D/(8Z^3)$. The addition is then a fraction $(n+1)/(2Z)$ of the curvature term, or $1/6$ for (111). Keeping all orders multiplies the curvature term by 1.20. At the same $E_v$ and $g$, this raises $\gamma$ by 2.6 per cent.

\textbf{Student.} So the result rests on nearest neighbours, unrelaxed positions, and a second-order expansion of $F$.

\textbf{Lecturer.} Yes, and on zero stress for the elastic link. Under those premises, $E_v$ sets the bond term, while $\Delta C$ and $\beta$ together with $\Omega$ set the curvature term.